# Magnetoelastic perpendicular anisotropy of a biaxially strained cubic film: test program

```python
"""
Perpendicular magnetoelastic anisotropy of a clamped cubic (001) film.
Result under test: K_me = B1*eps0*(1 + 2*c12/c11) = -(3/2)*lambda100*sigma.
eps0: in-plane strain from the demagnetized cubic lattice; c11, c12, c44:
stiffnesses; B1, B2: magnetoelastic constants; sigma: in-plane stress;
lambda100, lambda111: saturation magnetostrictions. K_me > 0 favours the normal.
Energy = elastic + B1*sum((a_i^2-1/3)*e_ii) + B2*sum_{i!=j}(a_i*a_j*e_ij),
with a the unit magnetization and e the tensor strain. SI units internally.
"""
import numpy as np
from scipy.constants import mu_0
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

X = np.array([1.0, 0.0, 0.0])
Y = np.array([0.0, 1.0, 0.0])
Z = np.array([0.0, 0.0, 1.0])


def stiffness_tensor(c11, c12, c44):
    d = np.eye(3)
    c = c12 * np.einsum('ij,kl->ijkl', d, d)
    c += c44 * (np.einsum('ik,jl->ijkl', d, d)
                + np.einsum('il,jk->ijkl', d, d))
    for i in range(3):
        c[i, i, i, i] += c11 - c12 - 2 * c44
    return c


def energy_density(e, a, tensor, b1, b2, offset=1 / 3):
    elastic = 0.5 * np.sum(e * np.tensordot(tensor, e, axes=2))
    diagonal = b1 * np.sum((a**2 - offset) * np.diag(e))
    pairs = np.outer(a, a)
    shear = b2 * (np.sum(pairs * e) - np.sum(np.diag(pairs) * np.diag(e)))
    return elastic + diagonal + shear


def minimise_quadratic(function, n):
    """Differences are exact for a quadratic, apart from rounding."""
    h = 1e-3
    steps = h * np.eye(n)
    f0 = function(np.zeros(n))
    plus = np.array([function(v) for v in steps])
    minus = np.array([function(-v) for v in steps])
    gradient = (plus - minus) / (2 * h)
    hessian = np.diag((plus + minus - 2 * f0) / h**2)
    for i in range(n):
        for j in range(i):
            mixed = function(steps[i] + steps[j]) - plus[i] - plus[j] + f0
            hessian[i, j] = hessian[j, i] = mixed / h**2
    assert np.all(np.linalg.eigvalsh(hessian) > 0)
    position = -np.linalg.solve(hessian, gradient)
    return position, function(position)


def film_strain(eps0, v):
    return np.array([[eps0, 0, v[1]], [0, eps0, v[2]], [v[1], v[2], v[0]]])


def relaxed_film(a, eps0, tensor, b1, b2, offset=1 / 3):
    return minimise_quadratic(
        lambda v: energy_density(film_strain(eps0, v), a, tensor,
                                 b1, b2, offset), 3)


def free_crystal_strain(a, tensor, b1, b2, offset=1 / 3):
    def unpack(v):
        return np.array([[v[0], v[3], v[4]], [v[3], v[1], v[5]],
                         [v[4], v[5], v[2]]])
    v, _ = minimise_quadratic(
        lambda q: energy_density(unpack(q), a, tensor, b1, b2, offset), 6)
    return unpack(v)


def close(value, expected, rel=1e-6, absolute=0.0):
    assert np.isclose(value, expected, rtol=rel, atol=absolute), (value, expected)


# Rough typical inputs for cobalt ferrite on MgO(001)
a_film, a_substrate = 0.8392e-9, 0.8424e-9
c11, c12, c44 = 260e9, 150e9, 90e9
lambda100, lambda111 = -300e-6, 100e-6
Ms, K1, T_curie = 4.0e5, 2.0e5, 790.0
T_room, T_hot = 300.0, 400.0

eps0 = a_substrate / a_film - 1
B1 = -1.5 * lambda100 * (c11 - c12)
B2 = -3 * lambda111 * c44
tensor = stiffness_tensor(c11, c12, c44)

# Closed forms against numerical minima, for different materials and strains
rng = np.random.default_rng(4)
cases = [(c11, c12, c44, B1, B2, eps0),
         (180e9, 110e9, 70e9, -3.0e7, 4.0e7, 0.006),
         (320e9, 90e9, 130e9, 2.0e7, -5.0e7, -0.008)]
for p11, p12, p44, b1, b2, strain in cases:
    t = stiffness_tensor(p11, p12, p44)
    factor = 1 + 2 * p12 / p11
    k_formula = b1 * strain * factor

    # Elastic minimum, free surface, Poisson ratio and biaxial stress
    v, _ = relaxed_film(Z, strain, t, 0.0, 0.0)
    close(v[0], -2 * p12 / p11 * strain)
    assert np.max(np.abs(v[1:])) < 1e-12
    e = film_strain(strain, v)
    stress = np.tensordot(t, e, axes=2)
    assert np.max(np.abs(stress[:, 2])) < 1e-6 * abs(stress[0, 0])
    normal_stiffness = np.array([[t[i, i, j, j] for j in range(3)]
                                 for i in range(3)])
    compliance = np.linalg.inv(normal_stiffness)
    poisson = -compliance[0, 1] / compliance[0, 0]
    close(poisson, p12 / (p11 + p12))
    close(v[0], -2 * poisson / (1 - poisson) * strain)
    h = 1e-4
    upper = relaxed_film(Z, strain + h, t, 0.0, 0.0)[1]
    lower = relaxed_film(Z, strain - h, t, 0.0, 0.0)[1]
    sigma_numeric = (upper - lower) / (4 * h)
    close(sigma_numeric, strain * (p11 - p12) * (p11 + 2 * p12) / p11)
    close(sigma_numeric, stress[0, 0])

    # First-order anisotropy at the elastic strain, and with e_zz suppressed
    k_direct = (energy_density(e, X, t, b1, b2)
                - energy_density(e, Z, t, b1, b2))
    close(k_direct, k_formula)
    e_clamped = np.diag([strain, strain, 0.0])
    k_clamped = (energy_density(e_clamped, X, t, b1, b2)
                 - energy_density(e_clamped, Z, t, b1, b2))
    close(k_clamped, b1 * strain)

    # Magnetostriction from the unclamped crystal
    lam100 = free_crystal_strain(X, t, b1, b2)[0, 0]
    diagonal = np.ones(3) / np.sqrt(3)
    lam111 = diagonal @ free_crystal_strain(diagonal, t, b1, b2) @ diagonal
    close(lam100, -2 * b1 / (3 * (p11 - p12)))
    close(lam111, -b2 / (3 * p44))
    close(k_direct, -1.5 * lam100 * sigma_numeric)

    # Full angular dependence after minimizing elastic plus magnetic energy
    energy_z = relaxed_film(Z, strain, t, b1, b2)[1]

    def closed_angular(s):
        return (-k_formula * s - b1**2 * (s - 1 / 3)**2 / (2 * p11)
                - b2**2 * s * (1 - s) / (2 * p44))

    for _ in range(12):
        a = rng.normal(size=3)
        a /= np.linalg.norm(a)
        difference = relaxed_film(a, strain, t, b1, b2)[1] - energy_z
        close(difference, closed_angular(a[2]**2) - closed_angular(1.0),
              absolute=1e-3)
    full_difference = relaxed_film(X, strain, t, b1, b2)[1] - energy_z
    close(full_difference, k_formula + b1**2 / (6 * p11))

    # Changing the strain reference must leave the physical result unchanged
    mean_strain = sum(free_crystal_strain(a, t, b1, b2, 0.0)
                      for a in (X, Y, Z)) / 3
    shift = mean_strain[0, 0]
    close(shift, -b1 / (3 * (p11 + 2 * p12)))
    shifted_difference = (relaxed_film(X, strain + shift, t, b1, b2, 0.0)[1]
                          - relaxed_film(Z, strain + shift, t, b1, b2, 0.0)[1])
    close(shifted_difference, full_difference)

# Worked example
factor = 1 + 2 * c12 / c11
e_zz = -2 * c12 / c11 * eps0
sigma = eps0 * (c11 - c12) * (c11 + 2 * c12) / c11
K_me = B1 * eps0 * factor
K_shape = 0.5 * mu_0 * Ms**2
K_net = K_me - K_shape
second_order = B1**2 / (6 * c11)
shear_scale = B2**2 / (8 * c44)

# Shape field from the two charged faces of a wide disc
thickness, radius = 20e-9, 5e-6
half = thickness / 2
face_integral, _ = quad(lambda u: u / (u * u + 1)**1.5, 0, radius / half,
                        points=[1, 10, 100], limit=200)
demag_factor = face_integral
close(demag_factor, 1.0, rel=0.003)  # finite radius leaves a small deficit


def total_energy(a, strain=eps0, cubic=K1):
    relaxed = relaxed_film(a, strain, tensor, B1, B2)[1]
    crystal = cubic * (a[0]**2 * a[1]**2 + a[1]**2 * a[2]**2
                       + a[2]**2 * a[0]**2)
    return relaxed + K_shape * a[2]**2 + crystal


def direction(theta, phi=0.0):
    return np.array([np.sin(theta) * np.cos(phi),
                     np.sin(theta) * np.sin(phi), np.cos(theta)])


normal_energy = total_energy(Z)
for theta in np.linspace(0.05, np.pi / 2, 18):
    for phi in np.linspace(0, np.pi / 4, 6):
        assert total_energy(direction(theta, phi)) > normal_energy
# The in-plane cube axis is unstable towards the normal
assert total_energy(direction(np.pi / 2 - 0.02)) < total_energy(X)

# Small in-plane field: computed tilt against the stiffness formula
small_field = 0.02
for cubic in (0.0, K1):
    result = minimize_scalar(
        lambda q: total_energy(direction(q), cubic=cubic)
        - Ms * small_field * np.sin(q), bounds=(0, 0.2), method='bounded',
        options={'xatol': 1e-8})
    # Neglected second-order magnetoelastic stiffness is below 1.5 percent
    close(np.sin(result.x), Ms * small_field / (2 * (K_net + cubic)), rel=0.015)
field_uniaxial = 2 * K_net / Ms
field_initial = 2 * (K_net + K1) / Ms

# Strain at which the normal and the in-plane cube axis have equal energy
strain_equal = brentq(lambda q: total_energy(X, q) - total_energy(Z, q),
                      0, eps0)
close(strain_equal, (K_shape - second_order) / (B1 * factor))
relaxation_limit = 1 - strain_equal / eps0

# Classical mean-field estimate of thermal loss of single-ion coupling


def langevin(x):
    return 1 / np.tanh(x) - 1 / x


def thermal_order(temperature):
    x = brentq(lambda q: langevin(q) - q * temperature / (3 * T_curie),
               0.1, 100)
    m = langevin(x)
    p2 = 1 - 3 * m / x
    weight = lambda c: np.exp(x * (c - 1))
    norm = quad(weight, -1, 1)[0]
    close(quad(lambda c: c * weight(c), -1, 1)[0] / norm, m)
    close(quad(lambda c: (1.5 * c*c - 0.5) * weight(c), -1, 1)[0] / norm, p2)
    return m, p2


m_room, p2_room = thermal_order(T_room)
m_hot, p2_hot = thermal_order(T_hot)
coupling_ratio = p2_hot / p2_room
magnetization_ratio = m_hot / m_room
K_me_hot = K_me * coupling_ratio
K_shape_hot = K_shape * magnetization_ratio**2
K_net_hot = K_me_hot - K_shape_hot

# Sensitivities; the last two coefficients are illustrative assumptions
lattice_error = 0.0005e-9
strain_from_lattice = a_substrate / (a_film - lattice_error) - 1 - eps0
expansion_difference = 3e-6
thermal_strain = expansion_difference * (T_hot - T_room)
coupling_slope = 20.0


def show(label, value, unit='', digits=4):
    print(f'{label}: {value:.{digits}g} {unit}'.rstrip())


print('Cobalt ferrite on MgO(001), rough typical inputs')
show('film lattice spacing', a_film * 1e9, 'nm')
show('twice MgO lattice spacing', a_substrate * 1e9, 'nm')
show('c11', c11 / 1e9, 'GPa')
show('c12', c12 / 1e9, 'GPa')
show('c44', c44 / 1e9, 'GPa')
show('lambda100', lambda100 * 1e6, 'ppm')
show('lambda111', lambda111 * 1e6, 'ppm')
show('saturation magnetization', Ms / 1e3, 'kA/m')
show('cubic anisotropy K1', K1 / 1e3, 'kJ/m3')
show('Curie temperature', T_curie, 'K')
show('room temperature', T_room, 'K')
show('hot temperature', T_hot, 'K')
show('in-plane strain', eps0 * 100, '%')
show('normal strain', e_zz * 100, '%')
show('strained normal lattice spacing', a_film * (1 + e_zz) * 1e9, 'nm')
show('Poisson ratio along cube axes', c12 / (c11 + c12))
show('in-plane stress', sigma / 1e9, 'GPa')
show('B1', B1 / 1e6, 'MJ/m3')
show('B2', B2 / 1e6, 'MJ/m3')
show('Poisson enhancement factor', factor)
show('K without normal strain', B1 * eps0 / 1e3, 'kJ/m3')
show('K_me', K_me / 1e3, 'kJ/m3')
show('K_me converted', K_me * 10 / 1e6, 'Merg/cm3')
show('share of K_me from normal strain', (1 - 1 / factor) * 100, '%')
show('shape energy', K_shape / 1e3, 'kJ/m3')
show('K_net', K_net / 1e3, 'kJ/m3')
show('K_net converted', K_net * 10 / 1e6, 'Merg/cm3')
show('anisotropy field, K1 omitted', field_uniaxial, 'T')
show('initial stiffness field, K1 included', field_initial, 'T')
show('strain for equal [001] and [100] energies', strain_equal * 100, '%')
show('strain relaxation at equality', relaxation_limit * 100, '%')
show('test disc thickness', thickness * 1e9, 'nm')
show('test disc radius', radius * 1e6, 'um')
show('central demagnetizing factor of disc', demag_factor)
show('second-order B1 term in energy difference', second_order / 1e3, 'kJ/m3')
show('largest second-order B2 angular term', shear_scale / 1e3, 'kJ/m3')
show('assumed film lattice error', lattice_error * 1e9, 'nm')
show('K_me change if film spacing is smaller by this',
     strain_from_lattice / eps0 * 100, '%')
show('assumed substrate minus film expansion', expansion_difference * 1e6, 'ppm/K')
show('thermal strain from 300 to 400 K', thermal_strain * 100, '%')
show('K_me change from thermal strain alone', thermal_strain / eps0 * 100, '%')
show('assumed relative coupling slope per unit strain', coupling_slope)
show('K_me change from this coupling slope', coupling_slope * eps0 * 100, '%')
show('mean-field magnetization ratio 400/300 K', magnetization_ratio)
show('mean-field coupling ratio 400/300 K', coupling_ratio)
show('K_me at 400 K, fixed strain', K_me_hot / 1e3, 'kJ/m3')
show('shape energy at 400 K', K_shape_hot / 1e3, 'kJ/m3')
show('K_net at 400 K, fixed strain', K_net_hot / 1e3, 'kJ/m3')
print('done: every assertion held')
```

Running it gives:

```
Cobalt ferrite on MgO(001), rough typical inputs
film lattice spacing: 0.8392 nm
twice MgO lattice spacing: 0.8424 nm
c11: 260 GPa
c12: 150 GPa
c44: 90 GPa
lambda100: -300 ppm
lambda111: 100 ppm
saturation magnetization: 400 kA/m
cubic anisotropy K1: 200 kJ/m3
Curie temperature: 790 K
room temperature: 300 K
hot temperature: 400 K
in-plane strain: 0.3813 %
normal strain: -0.44 %
strained normal lattice spacing: 0.8355 nm
Poisson ratio along cube axes: 0.3659
in-plane stress: 0.9034 GPa
B1: 49.5 MJ/m3
B2: -27 MJ/m3
Poisson enhancement factor: 2.154
K without normal strain: 188.8 kJ/m3
K_me: 406.5 kJ/m3
K_me converted: 4.065 Merg/cm3
share of K_me from normal strain: 53.57 %
shape energy: 100.5 kJ/m3
K_net: 306 kJ/m3
K_net converted: 3.06 Merg/cm3
anisotropy field, K1 omitted: 1.53 T
initial stiffness field, K1 included: 2.53 T
strain for equal [001] and [100] energies: 0.09282 %
strain relaxation at equality: 75.66 %
test disc thickness: 20 nm
test disc radius: 5 um
central demagnetizing factor of disc: 0.998
second-order B1 term in energy difference: 1.571 kJ/m3
largest second-order B2 angular term: 1.013 kJ/m3
assumed film lattice error: 0.0005 nm
K_me change if film spacing is smaller by this: 15.69 %
assumed substrate minus film expansion: 3 ppm/K
thermal strain from 300 to 400 K: 0.03 %
K_me change from thermal strain alone: 7.867 %
assumed relative coupling slope per unit strain: 20
K_me change from this coupling slope: 7.626 %
mean-field magnetization ratio 400/300 K: 0.9224
mean-field coupling ratio 400/300 K: 0.7959
K_me at 400 K, fixed strain: 323.6 kJ/m3
shape energy at 400 K: 85.53 kJ/m3
K_net at 400 K, fixed strain: 238 kJ/m3
done: every assertion held
```
